# Why a Thermal Spike Has No Single Equivalent Isothermal Time: test program

```python
# Result under test: a temperature spike T(t) acts on a process of barrier E
# like a hold at the peak temperature Tp of duration
#     t_eq(E) = integral exp[-(E/k)(1/T - 1/Tp)] dt.
# For a cusp with heating rate r_up and cooling rate r_down,
#     t_eq -> (k Tp^2 / E)(1/r_up + 1/r_down)   when E >> k Tp,
# so barriers of 2 and 4 eV have equivalent times in a ratio close to 2.
# Temperatures in K, times in s, barriers in eV, k in eV/K, x = E/(k Tp).
import numpy as np
from scipy.constants import k as k_joule, e as charge, zero_Celsius
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expn

k = k_joule / charge
T_peak = 1050 + zero_Celsius
T_start = 600 + zero_Celsius
r_up, r_down = 250.0, 80.0
span = T_peak - T_start
t_begin, t_end = -span / r_up, span / r_down


def cusp(t):
    return T_peak + r_up * t if t < 0 else T_peak - r_down * t


def weight(T, E, T_ref=T_peak):
    return np.exp(-(E / k) * (1 / T - 1 / T_ref))


def equivalent_time(profile, E, begin, end, T_ref=T_peak, breaks=()):
    """Direct quadrature of the definition, split at the kinks."""
    edges = sorted([begin, 0.0, end, *breaks])
    return sum(quad(lambda t: weight(profile(t), E, T_ref), a, b,
                    epsabs=1e-13, epsrel=1e-10, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def leading_time(E):
    return k * T_peak**2 / E * (1 / r_up + 1 / r_down)


def linear_side(E, rate):
    x = E / (k * T_peak)
    return T_peak / rate * np.exp(x) * expn(2, x)


def closed_time(E):
    return linear_side(E, r_up) + linear_side(E, r_down)


# --- cusp: quadrature against closed form, series and limit
# The closed form continues the ramps to T = 0; the tail below T_start
# is under 1e-4 of the total for barriers of 2 eV and more.
t_num = {E: equivalent_time(cusp, E, t_begin, t_end)
         for E in (1.0, 2.0, 3.0, 4.0, 5.0)}
for E in (2.0, 3.0, 4.0, 5.0):
    x = E / (k * T_peak)
    assert abs(t_num[E] / closed_time(E) - 1) < 1e-4
    assert abs(t_num[E] / leading_time(E) - (1 - 2 / x)) < 6 / x**2
ratio = t_num[2.0] / t_num[4.0]
ratio_limit = (equivalent_time(cusp, 20.0, t_begin, t_end)
               / equivalent_time(cusp, 40.0, t_begin, t_end))
assert abs(ratio_limit - 2) < 0.02 < abs(ratio - 2)

# --- rate equations through the spike, rate 1/s at the peak
rate_peak = 1.0


def remaining(E, order):
    c = [1.0]
    for a, b in ((t_begin, 0.0), (0.0, t_end)):
        sol = solve_ivp(
            lambda t, y: -rate_peak * weight(cusp(t), E) * y**order,
            (a, b), c, rtol=1e-9, atol=1e-12, max_step=0.05)
        c = sol.y[:, -1]
    return c[0]


left = {}
for E in (2.0, 4.0):
    left[E] = remaining(E, 1)
    assert abs(left[E] - np.exp(-rate_peak * t_num[E])) < 1e-6
    assert abs(remaining(E, 2) - 1 / (1 + rate_peak * t_num[E])) < 1e-6
wrong_conversion = 1 - np.exp(-rate_peak * t_num[2.0])
assert wrong_conversion > 1 - left[4.0] + 0.1

# --- one hold that matches both barriers, found by root search
T_match = brentq(
    lambda T: np.log(equivalent_time(cusp, 2.0, t_begin, t_end, T)
                     / equivalent_time(cusp, 4.0, t_begin, t_end, T)),
    T_start, T_peak)
T_formula = 1 / (1 / T_peak
                 + k * np.log(closed_time(2.0) / closed_time(4.0)) / 2.0)
assert abs(T_match - T_formula) < 0.1
hold = equivalent_time(cusp, 2.0, t_begin, t_end, T_match)
assert abs(hold / (closed_time(2.0)**2 / closed_time(4.0)) - 1) < 1e-3
need = {E: equivalent_time(cusp, E, t_begin, t_end, T_match)
        for E in (1.0, 3.0, 5.0)}
assert need[3.0] < hold < min(need[1.0], need[5.0])


# --- radiative cooling: rate r_down (T/Tp)^4 after the peak
def radiative(t):
    if t < 0:
        return T_peak + r_up * t
    return T_peak * (1 + 3 * r_down * t / T_peak)**(-1 / 3)


t_rad_end = T_peak / (3 * r_down) * ((T_peak / T_start)**3 - 1)
t_rad = {}
for E in (2.0, 4.0):
    x = E / (k * T_peak)
    t_rad[E] = equivalent_time(radiative, E, t_begin, t_rad_end)
    formula = (linear_side(E, r_up)
               + T_peak / (r_down * x) * (1 + 2 / x + 2 / x**2))
    assert abs(t_rad[E] / formula - 1) < 5e-4
ratio_rad = t_rad[2.0] / t_rad[4.0]

# --- rounded peak: heating rate turns into cooling rate linearly in time
turn_time = 0.3
curvature = (r_up + r_down) / turn_time


def rounded(t):
    rate = r_up if t < 0 else r_down
    cap = rate / curvature
    if abs(t) < cap:
        return T_peak - curvature * t**2 / 2
    return T_peak - rate * cap / 2 - rate * (abs(t) - cap)


t_round = {E: equivalent_time(
    rounded, E, t_begin - r_up / (2 * curvature),
    t_end + r_down / (2 * curvature),
    breaks=(-r_up / curvature, r_down / curvature)) for E in (2.0, 4.0)}
ratio_round = t_round[2.0] / t_round[4.0]
cap_up = r_up**2 / (2 * curvature)
cap_down = r_down**2 / (2 * curvature)


# --- fully parabolic peak of the same curvature
def parabola(t):
    return T_peak - curvature * t**2 / 2


half = np.sqrt(2 * span / curvature)


def parabola_ratio(E_low, E_high):
    return (equivalent_time(parabola, E_low, -half, half)
            / equivalent_time(parabola, E_high, -half, half))


for E in (2.0, 4.0):
    x = E / (k * T_peak)
    gauss = np.sqrt(2 * np.pi * k * T_peak**2 / (E * curvature))
    t_par = equivalent_time(parabola, E, -half, half)
    assert abs(t_par / gauss - (1 - 3 / (4 * x))) < 1.5 / x**2
ratio_par = parabola_ratio(2.0, 4.0)
assert abs(parabola_ratio(20.0, 40.0) - np.sqrt(2)) < 0.01
assert ratio_par < ratio_round < ratio

# --- soak before the spike and error of the peak temperature
soak_time = 10.0
soak = {E: soak_time * weight(T_start, E) for E in (1.0, 2.0, 4.0)}
T_error = 3.0
shift = {E: 100 * (weight(T_peak + T_error, E) - 1) for E in (2.0, 4.0)}

# --- transient enhanced diffusion: enhancement S decays during the spike
S_start, S_life, S_barrier = 50.0, 0.05, 3.0


def enhanced(t, y):
    """y[0]: decay exponent of S; y[1]: extra time of the 4 eV process."""
    T = cusp(t)
    return [weight(T, S_barrier) / S_life,
            S_start * np.exp(-y[0]) * weight(T, 4.0)]


opts = dict(rtol=1e-9, atol=1e-12, max_step=0.02)
at_peak = solve_ivp(enhanced, (t_begin, 0), [0, 0], **opts).y[:, -1]
at_end = solve_ivp(enhanced, (0, t_end), at_peak, **opts).y[:, -1]
S_left = np.exp(-at_peak[0])
assert abs(S_left / np.exp(-linear_side(S_barrier, r_up) / S_life) - 1) < 1e-3

print(f"Boltzmann constant: {k:.6e} eV/K")
print(f"start, peak temperature: {T_start:.2f}, {T_peak:.2f} K")
print(f"heating, cooling rate: {r_up:.0f}, {r_down:.0f} K/s")
print(f"k*Tp: {k * T_peak:.5f} eV")
print(f"1/r_up + 1/r_down: {1 / r_up + 1 / r_down:.5f} s/K")
for E in (2.0, 4.0):
    print(f"E = {E:.0f} eV: x = E/(k Tp): {E / (k * T_peak):.3f}")
    print(f"  effective band k Tp^2/E: {k * T_peak**2 / E:.2f} K")
    print(f"  leading-order time: {leading_time(E):.4f} s")
    print(f"  closed-form time: {closed_time(E):.4f} s")
    print(f"  quadrature time: {t_num[E]:.4f} s")
    print(f"  first-order conversion in spike: {100*(1-left[E]):.2f} %")
print(f"ratio of times, 2 eV to 4 eV: {ratio:.4f}")
print(f"same ratio for 20 and 40 eV (limit check): {ratio_limit:.4f}")
print(f"rate of both reactions at peak: {rate_peak:.1f} 1/s")
print(f"4 eV conversion, hold set by 2 eV: {100*wrong_conversion:.2f} %")
print(f"common hold temperature: {T_match:.2f} K"
      f" = {T_match - zero_Celsius:.2f} C")
print(f"common hold below peak by: {T_peak - T_match:.2f} K")
print(f"common hold time: {hold:.4f} s")
for E in (1.0, 3.0, 5.0):
    print(f"  time needed there for {E:.0f} eV: {need[E]:.4f} s,"
          f" relative to hold: {100 * (need[E] / hold - 1):+.1f} %")
print(f"radiative cooling, times 2, 4 eV: {t_rad[2.0]:.4f},"
      f" {t_rad[4.0]:.4f} s")
print(f"radiative cooling, ratio: {ratio_rad:.4f}")
print(f"rounding time: {turn_time:.1f} s, curvature: {curvature:.0f} K/s^2")
print(f"cap depth, heating and cooling side: {cap_up:.1f}, {cap_down:.1f} K")
print(f"rounded peak, times 2, 4 eV: {t_round[2.0]:.4f},"
      f" {t_round[4.0]:.4f} s")
print(f"rounded peak, ratio: {ratio_round:.4f}")
print(f"parabolic peak, ratio: {ratio_par:.4f}")
print(f"soak at start temperature: {soak_time:.0f} s")
for E in (1.0, 2.0, 4.0):
    print(f"  soak adds for {E:.0f} eV: {soak[E]:.2e} s at peak")
print(f"peak error {T_error:.0f} K changes rate, 2, 4 eV:"
      f" {shift[2.0]:.1f}, {shift[4.0]:.1f} %")
print(f"enhancement at start: {S_start:.0f}, decay barrier:"
      f" {S_barrier:.0f} eV, lifetime at peak: {S_life:.2f} s")
print(f"enhancement left at peak: {100 * S_left:.2f} % of start")
print(f"extra 4 eV time from enhancement, spike: {at_end[1]:.3f} s")
print(f"extra 4 eV time, long hold at peak: {S_start * S_life:.3f} s")
print(f"extra over plain 4 eV time, spike: {at_end[1] / t_num[4.0]:.2f}")
print("verified")
```

Printed output:

```
Boltzmann constant: 8.617333e-05 eV/K
start, peak temperature: 873.15, 1323.15 K
heating, cooling rate: 250, 80 K/s
k*Tp: 0.11402 eV
1/r_up + 1/r_down: 0.01650 s/K
E = 2 eV: x = E/(k Tp): 17.541
  effective band k Tp^2/E: 75.43 K
  leading-order time: 1.2446 s
  closed-form time: 1.1227 s
  quadrature time: 1.1226 s
  first-order conversion in spike: 67.46 %
E = 4 eV: x = E/(k Tp): 35.081
  effective band k Tp^2/E: 37.72 K
  leading-order time: 0.6223 s
  closed-form time: 0.5896 s
  quadrature time: 0.5896 s
  first-order conversion in spike: 44.54 %
ratio of times, 2 eV to 4 eV: 1.9041
same ratio for 20 and 40 eV (limit check): 1.9888
rate of both reactions at peak: 1.0 1/s
4 eV conversion, hold set by 2 eV: 67.46 %
common hold temperature: 1276.29 K = 1003.14 C
common hold below peak by: 46.86 K
common hold time: 2.1375 s
  time needed there for 1 eV: 2.8255 s, relative to hold: +32.2 %
  time needed there for 3 eV: 2.0309 s, relative to hold: -5.0 %
  time needed there for 5 eV: 2.3842 s, relative to hold: +11.5 %
radiative cooling, times 2, 4 eV: 1.3284, 0.6420 s
radiative cooling, ratio: 2.0691
rounding time: 0.3 s, curvature: 1100 K/s^2
cap depth, heating and cooling side: 28.4, 2.9 K
rounded peak, times 2, 4 eV: 1.2657, 0.7267 s
rounded peak, ratio: 1.7418
parabolic peak, ratio: 1.3875
soak at start temperature: 10 s
  soak adds for 1 eV: 1.09e-01 s at peak
  soak adds for 2 eV: 1.19e-03 s at peak
  soak adds for 4 eV: 1.41e-07 s at peak
peak error 3 K changes rate, 2, 4 eV: 4.0, 8.3 %
enhancement at start: 50, decay barrier: 3 eV, lifetime at peak: 0.05 s
enhancement left at peak: 2.36 % of start
extra 4 eV time from enhancement, spike: 1.479 s
extra 4 eV time, long hold at peak: 2.500 s
extra over plain 4 eV time, spike: 2.51
verified
```
